# Period jitter of a DDR strobe path under a changed supply disturbance

## Question (20 marks)

A strobe clock of period $T=$ 0.625 ns enters the buffer chain of a DDR output with evenly spaced edges. The supply of the chain carries a sinusoidal disturbance of frequency $f=$ 200 MHz and amplitude $A=$ 20 mV. The chain is a model system with an assumed nominal delay $D=$ 1.5 ns and an assumed delay sensitivity $s=$ 1.2 V$^{-1}$, the fractional increase of delay per volt of supply droop.

**(a)** Derive the peak period jitter $J$ at the output of the chain and evaluate it. (6 marks)

**(b)** Each change below is made alone, starting from the data above. Predict the sign and size of its effect on $J$, first by reasoning and then by calculation. (14 marks)

1. The second half of the chain is moved to a quiet supply.
2. The chain is lengthened to a delay of 3.5 ns, all of it on the disturbed supply.
3. The strobe period is doubled.
4. The disturbance frequency is doubled.
5. The disturbance frequency is raised to the strobe frequency $1/T$.

## Conventions and premises

- The droop $v(t)=A\sin(2\pi f t+\varphi)$ is positive when the supply lies below its nominal value.
- At any instant, all stages on the disturbed supply see the same $v(t)$.
- A stage of nominal delay $du$ takes the time $(1+s\,v)\,du$, with $v$ taken at the moment the edge passes. The sensitivity $s$ is the same for all stages and for each edge that bounds a period.
- Results are kept to first order in $sA$, which is 0.0240 here.
- $P$ is the time between two successive output edges of the same direction. The peak period jitter $J$ is the largest value of $|P-T|$ as the phase $\varphi$ runs through all values. The peak-to-peak value is twice $J$.

## Solution to (a)

**Delay of one edge.** Let $t(u)$ be the time at which an edge has passed stages of total nominal delay $u$. It enters at $t(0)=t_0$ and obeys

$$\frac{dt}{du}=1+s\,v(t).$$

In the small term, $t$ may be replaced by its undisturbed value $t_0+u$, because the difference contributes at second order in $sA$. The delay of the whole chain is then

$$\tau(t_0)=D+s\int_0^D v(t_0+u)\,du .$$

For the sinusoidal droop the integral gives

$$\tau(t_0)=D+\frac{sA\sin(\pi fD)}{\pi f}\,\sin(2\pi f t_0+\varphi+\pi fD).$$

**Difference of two edges.** The next edge enters at $t_0+T$. The output period is therefore

$$P=T+\tau(t_0+T)-\tau(t_0).$$

With $\sin(\theta+2\pi fT)-\sin\theta=2\sin(\pi fT)\cos(\theta+\pi fT)$ this becomes

$$P-T=\frac{2sA\sin(\pi fD)\sin(\pi fT)}{\pi f}\,\cos(2\pi f t_0+\varphi+\pi fD+\pi fT).$$

The cosine reaches $\pm1$ as $\varphi$ varies, so

$$\boxed{J=\frac{2sA\,|\sin(\pi fD)\,\sin(\pi fT)|}{\pi f}}$$

**Value.** The two angles are $a=\pi fD=$ 0.942 rad and $b=\pi fT=$ 0.393 rad. The delay of a single edge swings by up to 30.9 ps about $D$. The peak period jitter is $J_0=$ 23.7 ps, which is 3.78 percent of the strobe period.

**A form for reasoning.** The two delay integrals cover the windows $[t_0+T,\;t_0+T+D]$ and $[t_0,\;t_0+D]$. Their difference can be regrouped as

$$P-T=s\int_0^T\bigl[v(t_0+D+w)-v(t_0+w)\bigr]\,dw .$$

The period is lengthened when the droop near the exit of the edges exceeds the droop near their entry. Two samples of the sine taken a time $D$ apart differ by at most

$$E=2\,|\sin(\pi fD)|\,A .$$

This is the chord of a circle of radius $A$ whose arc is the fraction $fD$ of a full turn. Averaging this difference over the time $T$ multiplies its amplitude by

$$K=\frac{|\sin(\pi fT)|}{\pi fT}.$$

Hence

$$J=s\,T\,E\,K .$$

The path delay acts through the chord $E$, and the strobe period acts through the product $TK$. In the starting case the chord spans 0.300 of a turn and the averaging time covers 0.125 of a disturbance cycle.

*Marks: delay integral 2, difference of edges 2, peak over phase 1, value 1.*

## Solution to (b)

### Change 1: half of the chain on a quiet supply (2 marks)

**Reasoning.** The quiet half adds a constant delay, which drops out of the difference between edges. The disturbed half acts as a chain of delay $D/2$. The arc of the chord shrinks from 0.300 to 0.150 of a turn, while $T$ and $K$ stay as they were.

Both arcs are shorter than half a turn, so the shorter arc has the shorter chord and the jitter falls. Two chords of the half arc, laid end to end, join the same points as the one chord of the full arc. By the triangle inequality, their total length is greater. The jitter therefore keeps more than half of its starting value.

**Calculation.**

$$\frac{J_1}{J_0}=\frac{\sin(a/2)}{\sin a}=\frac{1}{2\cos(a/2)}$$

The ratio is 0.561, and $J_1=$ 13.3 ps. Moving half of the stages removes 43.9 percent of the jitter.

The result is the same if the first half is the quiet one. An edge then enters the disturbed section later by $D/2$, which shifts the phase of the disturbance and leaves the maximum over $\varphi$ unchanged.

### Change 2: chain lengthened to 3.5 ns (2 marks)

**Reasoning.** One disturbance cycle lasts $1/f=$ 5 ns. The new delay is $1/f-D$, so entry and exit are now 0.700 of a turn apart. On the circle this is the same separation as 0.300 of a turn in the opposite direction. The chord has the same length, and the jitter does not change.

The delay integral leads to the same conclusion. The integral of the sine over a full cycle is zero. The integral over the longer window is therefore the negative of the integral over the remainder of the cycle, which has the length of the original delay.

**Calculation.**

$$\frac{J_2}{J_0}=\frac{\sin(\pi-a)}{\sin a}=1$$

Thus $J_2=$ 23.7 ps. Scaling the jitter in proportion to the delay would have predicted a factor of 2.33. That scaling treats the droop as constant while the edge is in the chain.

The equality of the end values does not mean that the jitter is constant between them. At $D=1/(2f)=$ 2.50 ns the chord is a diameter, and the jitter reaches $J_0/\sin a=$ 29.2 ps. From there, further lengthening lowers it, until it vanishes at $D=1/f$.

*Marks: equal chords or full-cycle argument 1, ratio 1.*

### Change 3: strobe period doubled (3 marks)

**Reasoning.** The chord $E$ depends on $f$ and $D$ and is unchanged. The time over which the exit-entry difference accumulates is doubled. If this difference were constant during that time, the jitter would double.

The difference is itself a sine, however, and a longer window averages it more strongly. The jitter must therefore grow by less than a factor of two. It does grow, because successive edges move from 0.125 to 0.250 of a disturbance cycle apart, still less than half a cycle, and their delays differ more.

**Calculation.**

$$\frac{J_3}{J_0}=\frac{\sin 2b}{\sin b}=2\cos b$$

The ratio is 1.85. At the new period of 1.25 ns the jitter is $J_3=$ 43.7 ps.

The sign of the answer depends on the quantity that is asked for. The absolute jitter rises. The jitter as a fraction of the period changes by the factor $\cos b$, so it falls from 3.78 to 3.50 percent.

*Marks: sign 1, upper bound of two 1, ratio 1.*

### Change 4: disturbance frequency doubled (4 marks)

**Reasoning.** Two effects compete in $J=sTEK$.

- *Chord.* Entry and exit move from 0.300 to 0.600 of a turn apart. The second separation equals 0.400 of a turn in the opposite direction. This is closer to half a turn than the first separation, so the chord grows, by the factor $\sin 2a/\sin a=$ 1.18.
- *Averaging.* The window $T$ now covers twice as large a part of a cycle, so $K$ falls.

The loss in $K$ can be bounded without evaluating a further sine. For $x>0$, the inequalities $x-x^3/6<\sin x<x$ hold. The new averaging factor is therefore greater than $1-(2b)^2/6$, and the old one is less than 1. The ratio of new to old jitter must exceed

$$\frac{\sin 2a}{\sin a}\left(1-\frac{(2b)^2}{6}\right),$$

which is 1.05. Since this bound is greater than 1, the gain in the chord wins and the jitter rises. The rise is smaller than the chord factor alone would give.

**Calculation.** Both sines and the denominator change:

$$\frac{J_4}{J_0}=\frac{\sin 2a\,\sin 2b}{2\sin a\,\sin b}=2\cos a\cos b$$

The ratio is 1.09. At 400 MHz the jitter is $J_4=$ 25.7 ps.

**Why the response is weak.** For $0<f<1/D$ the logarithmic slope of the jitter is

$$\frac{d\ln J}{d\ln f}=a\cot a+b\cot b-1,$$

where $a$ and $b$ now vary with $f$. The function $x\cot x$ has the derivative $(\sin x\cos x-x)/\sin^2x$. This is negative for $0<x<\pi$, because $\sin 2x<2x$. Since $T<D$, both $a$ and $b$ lie in that interval, and the slope decreases steadily. It starts at $+1$ for $f\to0$ and tends to $-\infty$ for $f\to1/D$. There is therefore one maximum in this range.

The slope vanishes at 315 MHz, where the jitter is 28.0 ps. The starting frequency lies below this maximum and the doubled frequency above it. The jitter first climbs and then gives back part of the gain. At the starting frequency the slope is 0.633, so a small increase of $f$ by one percent raises $J$ by about 0.633 percent.

*Marks: two competing effects 1, sign with a reason 1, ratio 1, position relative to the maximum 1.*

### Change 5: disturbance at the strobe frequency (3 marks)

**Reasoning.** With $f=1/T$, one full disturbance cycle passes between successive edges. Each edge enters at the same phase, meets the same droop at each stage and suffers the same delay. The edges are displaced together, and the intervals between them keep the length $T$. The period jitter vanishes.

**Calculation.** At $f=1/T=$ 1600 MHz the angle $\pi fT$ equals $\pi$. Its sine is zero, so $J_5=0$.

The delay itself is still shifted. Its displacement from $D$ is constant in time and depends on $\varphi$. Its largest magnitude is

$$\frac{sA\,|\sin(\pi D/T)|\,T}{\pi},$$

which is 4.54 ps. A vanishing period jitter therefore does not imply a vanishing error of the strobe position against an undisturbed time reference.

*Marks: equal phase at each edge 1, zero jitter 1, remaining constant shift 1.*

## Summary of answers

| Change | Prediction by reasoning | $J/J_0$ | $J$ in ps |
|---|---|---|---|
| Starting case | reference | 1 | 23.7 |
| 1. Half of the chain quiet | falls, keeps more than half | 0.561 | 13.3 |
| 2. Delay changed to $1/f-D$ | unchanged | 1 | 23.7 |
| 3. Strobe period doubled | rises, by less than a factor of two | 1.85 | 43.7 |
| 4. Disturbance frequency doubled | rises, by less than the chord factor | 1.09 | 25.7 |
| 5. Disturbance at $1/T$ | vanishes | 0 | 0 |

The values in picoseconds belong to the model chain with its assumed $D$ and $s$. The ratios do not depend on $s$ or $A$, because both enter $J$ as common factors.